# Damage addition in bipolar stress without recovery

## Statement

A capacitor is stressed by a rectangular voltage waveform of period $T$. In each period the voltage is positive for the time $DT$ and negative for the time $(1-D)T$, with $0<D<1$ and fixed amplitudes $V_+$ and $V_-$. Let $t_+$ be the lifetime of a fresh film under constant $V_+$, and $t_-$ that under constant $V_-$. If both polarities create the same defects with the same time exponent, if no defect recovers, and if further damage depends on the past through the defect density alone, then

$$\frac{1}{t_{AC}}=\frac{D}{t_+}+\frac{1-D}{t_-}. \tag{1}$$

The time $t_{AC}$ contains neither the period nor the time exponent. It equals the lifetime if it is a whole number of periods. Otherwise the lifetime $t_f$ differs from it by less than one period:

$$|t_f-t_{AC}|\le D(1-D)\,T\left|\frac{1}{t_+}-\frac{1}{t_-}\right|t_{AC}<T. \tag{2}$$

All times count from the start of stress and include both phases.

## Premises

The index $p$ stands for $+$ or $-$.

1. **One kind of defect.** The state of the film is described by one density $N$, with $N=0$ in the fresh film. Defects created under either polarity count equally.
2. **Equal exponent.** Constant stress of polarity $p$ on a fresh film gives
$$N=A_p\,t^{\,n},\qquad A_p>0,\quad n>0, \tag{3}$$
with one exponent $n$ for both polarities. The prefactor $A_p$ depends on the amplitude, and the temperature is constant.
3. **Continuation.** A film that has reached density $N$ continues, under polarity $p$, along curve (3) of that polarity, starting from the point at which this curve has the value $N$. The way in which $N$ was reached has no influence.
4. **No recovery and no switching damage.** A change of polarity takes no time, and it neither removes nor creates defects.
5. **Failure.** The film fails when $N$ reaches a critical density $N_c$, which is the same for both polarities.

## Proof

### Step 1: a quantity that grows linearly

Let a phase of polarity $p$ begin at density $N_0$ and last for a time $\Delta$. By premise 3, the film enters curve (3) at an equivalent time $\theta$ fixed by

$$A_p\,\theta^{\,n}=N_0,\qquad\text{so}\qquad \theta=\left(\frac{N_0}{A_p}\right)^{1/n}.$$

At the end of the phase the density is

$$N_1=A_p(\theta+\Delta)^n .$$

Both sides are positive, so the power $1/n$ may be taken:

$$N_1^{1/n}=A_p^{1/n}\theta+A_p^{1/n}\Delta=N_0^{1/n}+A_p^{1/n}\Delta. \tag{4}$$

The quantity $N^{1/n}$ therefore rises by an amount proportional to the duration of the phase, whatever the density at its start. The equal exponent is needed here: the same power of $N$ grows linearly under both polarities. By premise 4, $N^{1/n}$ keeps its value when the polarity changes, so the increments of successive phases add.

The same follows from the rate. For $N>0$, differentiation of (3) and elimination of $t$ give

$$\frac{dN}{dt}=n\,A_p^{1/n}N^{1-1/n}.$$

The factor that contains $N$ is common to both polarities, and the chain rule gives $d(N^{1/n})/dt=A_p^{1/n}$.

### Step 2: scaling by the constant-stress lifetimes

By premise 5 and equation (3), the constant-stress lifetime satisfies $N_c=A_p t_p^{\,n}$, hence

$$A_p^{1/n}=\frac{N_c^{1/n}}{t_p}. \tag{5}$$

Define the consumed life

$$s=\left(\frac{N}{N_c}\right)^{1/n}.$$

It is 0 in the fresh film and 1 at failure. Division of (4) by $N_c^{1/n}$ and use of (5) give, for a phase of duration $\Delta$,

$$s_1=s_0+\frac{\Delta}{t_p}. \tag{6}$$

Each phase uses up the fraction of life that its duration forms of the lifetime at its own polarity.

### Step 3: whole periods

One period contains a positive phase of duration $DT$ and a negative phase of duration $(1-D)T$. By (6) it raises $s$ by

$$\frac{DT}{t_+}+\frac{(1-D)T}{t_-}=rT,\qquad r=\frac{D}{t_+}+\frac{1-D}{t_-}.$$

After $K$ periods, at time $t=KT$, the consumed life is $s=KrT=rt$. If failure falls at the end of a period, the condition $s=1$ gives $t=1/r$, which is (1).

### Step 4: failure inside a period

Let each period begin with the positive phase, and let $\delta(t)=s(t)-rt$. By step 3, $\delta$ vanishes at the end of every period. In the positive phase, at a time $v$ after the start of the period,

$$\delta=\left(\frac{1}{t_+}-r\right)v=(1-D)\left(\frac{1}{t_+}-\frac{1}{t_-}\right)v,\qquad 0\le v\le DT.$$

In the negative phase, at a time $w$ after its start,

$$\delta=D\left(\frac{1}{t_+}-\frac{1}{t_-}\right)\left[(1-D)T-w\right],\qquad 0\le w\le(1-D)T.$$

The magnitude of $\delta$ is thus greatest at the change from positive to negative, where

$$|\delta|_{\max}=D(1-D)\,T\left|\frac{1}{t_+}-\frac{1}{t_-}\right|. \tag{7}$$

The function $s(t)$ is continuous and strictly increasing, so it reaches 1 at one time $t_f$. From $rt_f+\delta(t_f)=1$ and $t_{AC}=1/r$ follows

$$t_f=t_{AC}-\delta(t_f)\,t_{AC}.$$

With (7) this is the first inequality in (2).

For the second inequality, let $t_+\le t_-$. Then

$$D\left(\frac{1}{t_+}-\frac{1}{t_-}\right)<\frac{D}{t_+}<r,$$

so the bound in (2) is less than $(1-D)T$, hence less than $T$. For $t_+>t_-$ the same argument with the polarities exchanged gives a bound less than $DT$. A waveform that begins with the negative phase is covered by exchanging the labels, which leaves (7) unchanged. This completes the proof. $\blacksquare$

As $T\to0$ at fixed $D$, $V_+$ and $V_-$, the lifetime $t_f$ tends to $t_{AC}$. This is the sense in which the lifetime is independent of frequency.

## Consequences

**Bounds.** Equation (1) makes $1/t_{AC}$ a weighted mean of $1/t_+$ and $1/t_-$. For unequal lifetimes, $t_{AC}$ therefore lies strictly between them.

**Cycles to failure.** The number of cycles $t_{AC}/T$ is proportional to the frequency $1/T$, because $t_{AC}$ is fixed.

**Comparison with unipolar pulses.** Let the negative phase be replaced by zero bias, during which defects are neither created nor removed. The second term of $r$ then vanishes, and the lifetime parameter becomes $t_+/D$. Since the omitted term is positive, the bipolar value $t_{AC}$ is smaller than $t_+/D$.

**Statistical breakdown.** Premise 5 can be replaced by a probability $F(N)$ that the film has broken down by the time the density reaches $N$. Let $F$ be continuous, strictly increasing and the same for both polarities. For a chosen failure fraction $q$, the equation $F(N_q)=q$ fixes a density $N_q$. The proof holds with $N_q$ in place of $N_c$, so (1) connects the three lifetimes taken at the same failure fraction.

For example, let $F=1-\exp[-(N/N_s)^m]$ with constants $N_s>0$ and $m>0$. Insertion of (3) gives the Weibull distribution

$$F=1-\exp\left[-\left(\frac{t}{\eta_p}\right)^{mn}\right],\qquad \eta_p=\left(\frac{N_s}{A_p}\right)^{1/n}.$$

Under the alternating waveform, the distribution at the ends of periods has the same slope $mn$. Its scale follows from (1) with $\eta_+$ and $\eta_-$ in place of $t_+$ and $t_-$.

## What the premises exclude

**Unequal exponents.** Let the exponents be $n_+$ and $n_-$, with the other premises unchanged. A fresh film is stressed positively for a time $at_+$ with $0<a<1$, and then negatively until failure. After the first phase $N/N_c=a^{n_+}$. The negative curve $N/N_c=(t/t_-)^{n_-}$ has this value at the equivalent time $t_-a^{n_+/n_-}$. The remaining life is therefore

$$t_-\left(1-a^{\,n_+/n_-}\right).$$

Linear addition would give $t_-(1-a)$. The two agree if and only if $n_+=n_-$.

**Separate defect populations.** Let each polarity create its own population, which follows its own curve (3) and pauses during the opposite phase. Let failure occur when the sum of the two densities reaches $N_c$. At the end of a period, at time $t$, the populations have grown for the times $Dt$ and $(1-D)t$. Division of the sum by $N_c=A_pt_p^{\,n}$ gives the failure condition

$$\left(\frac{Dt}{t_+}\right)^n+\left(\frac{(1-D)t}{t_-}\right)^n=1,$$

with the solution

$$t_{sep}=\left[\left(\frac{D}{t_+}\right)^n+\left(\frac{1-D}{t_-}\right)^n\right]^{-1/n}. \tag{8}$$

For $0<n<1$ this is shorter than $t_{AC}$. To show it, write $x=D/(t_+r)$, so that $1-x=(1-D)/(t_-r)$ and $0<x<1$. Then $x^n>x$ and $(1-x)^n>1-x$, and the sum $x^n+(1-x)^n$ exceeds 1. The bracket in (8) therefore exceeds $r^n$, and $t_{sep}<1/r$. For $n=1$ the two lifetimes coincide.

## Numerical illustration: a ZrO₂ capacitor in a read-write cycle

A model ZrO₂ capacitor is written with positive and read with negative voltage, without idle time. The cycle has a period $T$ = 200 ns and a positive fraction $D$ = 0.3. The constant-stress lifetimes at the two amplitudes are assumed to be $t_+$ = 2 × 10⁷ s and $t_-$ = 8 × 10⁷ s. The common time exponent is assumed to be $n$ = 0.4. The results below belong to this model.

The two phases contribute to $r$ as follows:

| Phase | Contribution to $r$ | Value in s⁻¹ |
|---|---|---|
| Write, positive | $D/t_+$ | 1.50 × 10⁻⁸ |
| Read, negative | $(1-D)/t_-$ | 8.75 × 10⁻⁹ |
| Sum | $r$ | 2.38 × 10⁻⁸ |

Equation (1) gives

$t_{AC}=1/r$ = 4.21 × 10⁷ s.

The write phase accounts for a fraction 0.632 of the consumed life, although it fills a fraction 0.3 of the time. The number of cycles to failure is $t_{AC}/T$ = 2.11 × 10¹⁴. By (2), the lifetime differs from $t_{AC}$ by at most 66.3 ns.

The role of the period shows in a very slow cycle with $T$ = 10⁷ s and the same $D$, $t_+$ and $t_-$. After 4 complete periods the consumed life is 0.950. The missing 0.0500 is less than the 0.150 that a full write phase supplies, so the film fails in the next write phase, at

$t_f=KT+(1-KrT)\,t_+$ = 4.10 × 10⁷ s.

This is 1.11 × 10⁶ s earlier than $t_{AC}$, within the bound of 3.32 × 10⁶ s from (2).

If the two polarities created separate populations, (8) would give $t_{sep}$ = 1.52 × 10⁷ s for the fast cycle. This is shorter than $t_{AC}$ and also shorter than either constant-stress lifetime. With one common population, the model capacitor has the lifetime $t_{AC}$ = 4.21 × 10⁷ s.